# How much power can a junction take, and for how long?

A rectangular power pulse heats a silicon junction. The aim is the power $P$ that brings its hottest point to a critical temperature exactly at the end of a pulse of length $t$.

## 1. Premises

- The heated region is a box with edges $a>b>c$, embedded in an unbounded uniform solid. From time zero the power $P$ is released evenly throughout the box.
- The thermal conductivity $\kappa$ and the heat capacity per volume $C=\rho c_p$ are constant. The diffusivity is $D=\kappa/C$.
- The solid starts at the uniform temperature $T_0$, and heat moves by conduction alone.
- Second breakdown starts, and the junction counts as failed, when the hottest point reaches the intrinsic temperature $T_i$. There the intrinsic carrier density equals the doping $N_d$ of the lightly doped side. The permitted rise is $\Delta T=T_i-T_0$.

## 2. From a point of heat to a box

Heat released at a point spreads as a product of three Gaussians, one for each direction:

$$G(x,\tau)=\frac{e^{-x^2/4D\tau}}{\sqrt{4\pi D\tau}},\qquad \frac{\partial G}{\partial \tau}=D\,\frac{\partial^2 G}{\partial x^2}.$$

Here $\tau$ is the time since the release.

**Pause and predict.** Where in the box is the temperature highest?

At a distance $x$ from the mid-plane, the edge $a$ contributes the factor

$$F(x)=\int_{-a/2}^{a/2}G(x-x',\tau)\,dx',\qquad F'(x)=G(x+a/2,\tau)-G(x-a/2,\tau).$$

For $x>0$ the point $x+a/2$ lies farther from zero than $x-a/2$, so $F'(x)<0$. By symmetry $F$ peaks at $x=0$. The same holds for the other two edges, so the centre is the hottest point. Its factor is

$$F(0)=\operatorname{erf}\!\left(\frac{a}{4\sqrt{D\tau}}\right).$$

During $d\tau$ the source releases the energy density $P\,d\tau/(abc)$. Dividing by $C$ and adding the contributions of all ages $\tau$ gives the rise at the centre:

$$\Delta T=\frac{P}{C\,abc}\,J(t),\qquad J(t)=\int_0^t \operatorname{erf}\!\frac{a}{4\sqrt{D\tau}}\;\operatorname{erf}\!\frac{b}{4\sqrt{D\tau}}\;\operatorname{erf}\!\frac{c}{4\sqrt{D\tau}}\;d\tau. \tag{1}$$

The integrand is positive, so the temperature rises throughout the pulse. The power to failure is therefore $P=C\,abc\,\Delta T/J(t)$.

## 3. The plane source: the Wunsch–Bell law

Let $a$ and $b$ grow without bound while the power per area $P/A$, with $A=ab$, stays fixed. Two error functions become 1. Then let $c\to0$.

**Pause and predict.** Which power of $t$ will the temperature follow?

For small argument $\operatorname{erf}z\to 2z/\sqrt\pi$, so

$$\frac1c\operatorname{erf}\!\frac{c}{4\sqrt{D\tau}}\;\to\;\frac{1}{2\sqrt{\pi D\tau}}.$$

Insertion in (1) gives

$$\Delta T=\frac{P}{A\,C}\int_0^t\frac{d\tau}{2\sqrt{\pi D\tau}}=\frac{P}{A\,C}\sqrt{\frac{t}{\pi D}}=\frac PA\sqrt{\frac{t}{\pi\kappa C}} .$$

Solved for the power, this is the Wunsch–Bell law:

$$\boxed{\frac PA=\sqrt{\pi\kappa\rho c_p}\;\Delta T\;t^{-1/2}} \tag{2}$$

**Pause and predict.** What happens to (2) if one side of the plane is a perfect thermal insulator?

In the two-sided problem, symmetry sends half of $P/A$ into each side. With one side insulated, the other side receives all of $P/A$, so the rise doubles and the failure power halves.

## 4. Three edges, three clocks

For a finite box, assign a time to each edge:

$$t_a=\frac{a^2}{4\pi D},\qquad t_b=\frac{b^2}{4\pi D},\qquad t_c=\frac{c^2}{4\pi D},\qquad t_c<t_b<t_a .$$

Each factor in (1) then reads $\operatorname{erf}\!\big(\tfrac{\sqrt\pi}{2}\sqrt{t_i/\tau}\big)$, with $i=a,b,c$. It tends to 1 for $\tau\ll t_i$ and to $\sqrt{t_i/\tau}$ for $\tau\gg t_i$. The two limiting forms meet at $\tau=t_i$, which explains the choice of $4\pi D$.

Now replace each factor by the smaller of its two limiting forms:

$$\operatorname{erf}\!\Big(\tfrac{\sqrt\pi}{2}\sqrt{t_i/\tau}\Big)\;\longrightarrow\;\min\!\big(1,\sqrt{t_i/\tau}\big).$$

**Pause and predict.** Does this make the estimated failure power too high or too low?

Since $\operatorname{erf}z=\frac{2}{\sqrt\pi}\int_0^z e^{-u^2}du$ and $e^{-u^2}\le1$, we have $\operatorname{erf}z<2z/\sqrt\pi$ for $z>0$. Also $\operatorname{erf}z<1$. The replacement therefore raises the integrand and overestimates the heating. The resulting power is a lower bound on the power given by (1).

## 5. Walking through the regimes

**First window, $t<t_c$.** All three factors are 1, so $J=t$ and

$$P=\frac{C\,abc\,\Delta T}{t}. \tag{3}$$

This is adiabatic heating: a fixed energy $C\,abc\,\Delta T$ brings failure.

**Second window, $t_c<t<t_b$.** The shortest edge now contributes $\sqrt{t_c/\tau}$:

$$J=t_c+\int_{t_c}^t\sqrt{\frac{t_c}{\tau}}\,d\tau=2\sqrt{t_c t}-t_c .$$

Because $C\,abc/(2\sqrt{t_c})=ab\,C\sqrt{\pi D}=ab\sqrt{\pi\kappa C}$,

$$P=\frac{ab\sqrt{\pi\kappa C}\,\Delta T}{\sqrt t-\tfrac12\sqrt{t_c}} . \tag{4}$$

For $t\gg t_c$ this becomes law (2) with $A=ab$.

**Pause and predict.** Past $t_b$, a second factor $\sqrt{t_b/\tau}$ joins in. What does the integral of the product look like?

**Third window, $t_b<t<t_a$.** The integrand is $\sqrt{t_bt_c}/\tau$, whose integral is a logarithm:

$$J=2\sqrt{t_bt_c}-t_c+\sqrt{t_bt_c}\,\ln\frac{t}{t_b}.$$

Use $\sqrt{t_bt_c}=bc/(4\pi D)$ and $\sqrt{t_c/t_b}=c/b$:

$$P=\frac{4\pi\kappa a\,\Delta T}{\ln(t/t_b)+2-c/b}. \tag{5}$$

**Pause and predict.** Past $t_a$, will the temperature keep climbing without limit?

**Fourth window, $t>t_a$.** The integrand is $\sqrt{t_at_bt_c}\,\tau^{-3/2}$. The added part of $J$ is

$$\int_{t_a}^{t}\frac{\sqrt{t_at_bt_c}}{\tau^{3/2}}\,d\tau=2\sqrt{t_bt_c}\left(1-\sqrt{\frac{t_a}{t}}\right),$$

which stays finite. With $\ln(t_a/t_b)=2\ln(a/b)$,

$$P=\frac{4\pi\kappa a\,\Delta T}{2\ln(a/b)+4-c/b-2\sqrt{t_a/t}} . \tag{6}$$

For $t\to\infty$ the power tends to the constant

$$P_\infty=\frac{4\pi\kappa a\,\Delta T}{2\ln(a/b)+4-c/b}.$$

The sequence is thus $t^{-1}$, then $t^{-1/2}$, then $1/(\ln t+\text{constant})$, then a constant. Formulas (3) to (6) take over from one another at $t_c$, $t_b$ and $t_a$. The middle two forms develop fully when the three times are widely separated.

## 6. The intrinsic temperature

Take parabolic bands, non-degenerate carriers and a constant gap $E_g$. Let $N_0$ be the geometric mean of the two effective densities of states at $T_0$. Then

$$n_i(T)=N_0\left(\frac{T}{T_0}\right)^{3/2}e^{-E_g/2k_BT}.$$

Set $n_i(T_i)=N_d$ and define $w=E_g/(3k_BT_i)$. Raising both sides to the power $2/3$ gives

$$\frac{E_g}{3k_BT_0}\,\frac{e^{-w}}{w}=\left(\frac{N_d}{N_0}\right)^{2/3}.$$

Hence $we^w=z$, which the Lambert function $W$ solves:

$$T_i=\frac{E_g}{3k_B\,W(z)},\qquad z=\frac{E_g}{3k_BT_0}\left(\frac{N_0}{N_d}\right)^{2/3}. \tag{7}$$

**Pause and predict.** Does heavier doping raise or lower $T_i$?

Larger $N_d$ lowers $z$ and therefore $W(z)$, so $T_i$ rises.

## 7. Numerical illustration: a model silicon junction

Two compiled values for silicon enter: the gap $E_g=1.12$ eV (300 K; Wing 2021) and the conductivity $\kappa=130$ W/(m K) (Ioffe Institute, temperature not stated). Both are held constant during the pulse, which starts at $T_0=300$ K.

The remaining parameters are assumed:

- $C=2$ J/(cm³ K)
- $N_0=2 \times 10^{19}$ cm⁻³ and $N_d=10^{16}$ cm⁻³
- $a=100$ µm, $b=10$ µm and $c=1$ µm

Equation (7) gives $T_i=728$ K, so $\Delta T=428$ K. The edge times are $t_c=1.22$ ns, $t_b=122$ ns and $t_a=1.22 \times 10^{4}$ ns.

**Pause and predict.** Match each pulse length below to its window before reading across.

| Pulse length (ns) | Formula | $P$ from formula (W) | $P$ from full integral (1) (W) |
|---|---|---|---|
| 0.5 | (3) | 1710 | 1730 |
| 20 | (4) | 98.6 | 105 |
| 1000 | (5) | 17.5 | 19.2 |
| 100000 | (6) | 8.95 | 9.78 |

In every row the full integral gives the larger power, as the inequality in section 4 requires. For the 20 ns pulse, the plane law (2) gives 86.4 W, below the value from (4) because it omits the term $-\tfrac12\sqrt{t_c}$ in the denominator. For ever longer pulses, formula (6) levels off at $P_\infty=8.22$ W. These powers belong to the model junction with the assumed parameters.